# Why inelastic phonon scattering preserves the equilibrium Fermi factor: test program

```python
"""Equilibrium lesser Green function with inelastic phonon scattering.

Result under test: G_lesser(E) = i f(E) A(E), where f is the Fermi function
and A = i(G_retarded - G_advanced) is the interacting spectral function.
It requires one temperature, one chemical potential and, unless that potential
is zero, number conservation.

Symbols: n = -i G_lesser, p = i G_greater, A = n + p (all in 1/eV);
sig_in, sig_out = phonon in- and out-scattering functions (eV);
M = local electron-phonon coupling, HW = phonon energy, MU = chemical potential.
Part 1 uses exact traces for a finite electron-phonon Hamiltonian.
Part 2 solves the self-consistent Born equations for an open channel.
Energies are in eV unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import expm
from scipy.special import expit

Q = const.e
KB = const.k / Q
HBAR = const.hbar / Q
T0 = 300.0
HW = 0.060


def fermi(energy, mu, temperature):
    return expit((mu - energy) / (KB * temperature))


def bose(temperature):
    return 1.0 / np.expm1(HW / (KB * temperature))


# ---------- Part 1: finite Hamiltonian, correlations from traces ----------
NB = 10
MU_PAIR = 0.020
LEVEL_1, LEVEL_2 = 0.050, 0.010
HOP, REPULSION, STRONG_M, PAIRING = 0.030, 0.050, 0.060, 0.040
lower = np.array([[0.0, 1.0], [0.0, 0.0]])
parity = np.diag([1.0, -1.0])
id2, idb = np.eye(2), np.eye(NB)
c1 = np.kron(np.kron(lower, id2), idb)
c2 = np.kron(np.kron(parity, lower), idb)
boson = np.kron(np.eye(4), np.diag(np.sqrt(np.arange(1, NB)), 1))
n1, n2 = c1.T @ c1, c2.T @ c2
number = n1 + n2
h_free = (LEVEL_1 * n1 + LEVEL_2 * n2 + HOP * (c1.T @ c2 + c2.T @ c1)
          + REPULSION * n1 @ n2 + HW * boson.T @ boson)
h_full = h_free + STRONG_M * n1 @ (boson + boson.T)
pair = c2 @ c1
h_pairing = h_full + PAIRING * (pair + pair.T)


def thermal_state(hamiltonian):
    rho = expm(-(hamiltonian - MU_PAIR * number) / (KB * T0))
    return rho / np.trace(rho)


def relation_error(hamiltonian, rho):
    """Gap between traced <cj^+ ci(t)> and the f-weighted spectrum.

    Returns the largest value over three sample times and three orbital pairs;
    when the relation fails, other times or pairs can give a larger gap.
    """
    levels, vec = np.linalg.eigh(hamiltonian)
    gaps = levels[None, :] - levels[:, None]
    rho_eig = vec.T @ rho @ vec
    worst = 0.0
    for ci, cj in ((c1, c1), (c2, c2), (c1, c2)):
        ci_eig, cjd_eig = vec.T @ ci @ vec, vec.T @ cj.T @ vec
        # weights of the Fourier components of <{ci(t), cj^+}>
        weights = ci_eig * (cjd_eig @ rho_eig + rho_eig @ cjd_eig).T
        for time in (0.0, 10e-15, 37e-15):
            evolve = expm(-1j * hamiltonian * time / HBAR)
            ci_t = evolve.conj().T @ ci @ evolve
            direct = np.trace(rho @ cj.T @ ci_t)
            spectrum = np.sum(weights * fermi(gaps, MU_PAIR, T0)
                              * np.exp(-1j * gaps * time / HBAR))
            worst = max(worst, abs(direct - spectrum))
    return worst


rho_full = thermal_state(h_full)
err_exact = relation_error(h_full, rho_full)
err_product = relation_error(h_full, thermal_state(h_free))
err_pairing = relation_error(h_pairing, thermal_state(h_pairing))
occ_exact = np.trace(rho_full @ n1)
occ_bare = fermi(LEVEL_1, MU_PAIR, T0)
assert err_exact < 1e-9
assert err_product > 1e-2
assert err_pairing > 1e-3
assert abs(occ_exact - occ_bare) > 1e-2

# ---------- Part 2: open channel, self-consistent Born equations ----------
SITES, SPACING_NM, MASS = 9, 1.0, 0.19
M = 0.015
MU = 0.0
CONTACT_BOTTOM, CONTACT_HOP = -0.030, 0.300
SPACING = SPACING_NM * 1e-9
CHANNEL_HOP = const.hbar**2 / (2 * MASS * const.m_e * SPACING**2) / Q
MID = SITES // 2


def from_above(x, shift):
    """Value at E + HW, zero outside the grid."""
    out = np.zeros_like(x)
    out[:-shift] = x[shift:]
    return out


def from_below(x, shift):
    """Value at E - HW, zero outside the grid."""
    out = np.zeros_like(x)
    out[shift:] = x[:-shift]
    return out


def phonon_scattering(n, p, temperature, shift, spontaneous=1.0):
    nb = bose(temperature)
    sig_in = M**2 * ((nb + spontaneous) * from_above(n, shift)
                     + nb * from_below(n, shift))
    sig_out = M**2 * ((nb + spontaneous) * from_below(p, shift)
                      + nb * from_above(p, shift))
    return sig_in, sig_out


def solve_channel(contact_T, bath_T, step, start, spontaneous=1.0):
    """Iterate from the wrong, energy-independent occupation 'start'."""
    energy = np.arange(round(-0.15 / step), round(1.30 / step) + 1) * step
    shift = round(HW / step)
    f = fermi(energy, MU, contact_T)
    x = (energy - CONTACT_BOTTOM - 2 * CONTACT_HOP) / (2 * CONTACT_HOP)
    inside = np.sqrt(np.maximum(1 - x**2, 0))
    outside = np.sign(x) * np.sqrt(np.maximum(x**2 - 1, 0))
    contact = CHANNEL_HOP**2 / CONTACT_HOP * (x - outside - 1j * inside)
    contact_gamma = -2 * contact.imag
    # principal-value transform using only points at odd distance
    index = np.arange(len(energy))
    dist = index[:, None] - index[None, :]
    odd = dist % 2 != 0
    kernel = np.where(odd, 1.0 / (np.pi * np.where(odd, dist, 1)), 0.0)
    ham = (2 * CHANNEL_HOP * np.eye(SITES)
           - CHANNEL_HOP * (np.eye(SITES, k=1) + np.eye(SITES, k=-1)))
    gamma = np.full((len(energy), SITES), 0.005)
    sig_in = start * gamma
    diag = np.arange(SITES)
    for iteration in range(1, 201):
        self_energy = kernel @ gamma - 0.5j * gamma
        self_energy[:, 0] += contact
        self_energy[:, -1] += contact
        inverse = np.repeat(-ham[None].astype(complex), len(energy), axis=0)
        inverse[:, diag, diag] += energy[:, None] - self_energy
        green = np.linalg.inv(inverse)
        spectral = -2 * green[:, diag, diag].imag
        inflow = sig_in.copy()
        inflow[:, 0] += contact_gamma * f
        inflow[:, -1] += contact_gamma * f
        n = np.einsum('eij,ej->ei', np.abs(green)**2, inflow)
        p = spectral - n
        new_in, new_out = phonon_scattering(n, p, bath_T, shift, spontaneous)
        new_gamma = new_in + new_out
        change = max(np.max(abs(new_in - sig_in)),
                     np.max(abs(new_gamma - gamma)))
        sig_in, gamma = new_in, new_gamma
        if change < 1e-14:
            break
    assert change < 1e-14, "Born iteration did not converge"
    return dict(E=energy, f=f, n=n, p=p, A=spectral, gamma=gamma,
                contact=contact_gamma, shift=shift, step=step,
                iterations=iteration)


def occupation_error(run):
    mask = run['A'] > 1e-6
    ratio = run['n'][mask] / run['A'][mask]
    target = np.broadcast_to(run['f'][:, None], run['A'].shape)[mask]
    return np.max(abs(ratio - target))


def event_rates(run, bath_T):
    """Emission and absorption events per second, per spin and valley."""
    s, nb = run['shift'], bose(bath_T)
    scale = M**2 * run['step'] / (2 * np.pi * HBAR)
    emission = scale * (nb + 1) * np.sum(run['n'][s:] * run['p'][:-s])
    absorption = scale * nb * np.sum(run['n'][:-s] * run['p'][s:])
    return emission, absorption


def site_occupation(run):
    return np.sum(run['n'], axis=0) * run['step'] / (2 * np.pi)


# detailed balance for an arbitrary positive spectrum
test_energy = np.arange(-200, 401) * 0.001
random_A = np.random.default_rng(4).uniform(0.1, 9.0, len(test_energy))
test_f = fermi(test_energy, MU, T0)
rate_in, rate_out = phonon_scattering(test_f * random_A,
                                      (1 - test_f) * random_A, T0, 60)
err_balance = np.max(abs(rate_in / (rate_in + rate_out) - test_f))
assert err_balance < 1e-12

T_HOT, T_USE = 400.0, 375.0
base = solve_channel(T0, T0, 0.001, 0.5)
coarse = solve_channel(T0, T0, 0.002, 0.9)
hot = solve_channel(T0, T_HOT, 0.001, 0.5)
no_spont = solve_channel(T0, T0, 0.001, 0.5, spontaneous=0.0)
warm = solve_channel(T_USE, T_USE, 0.002, 0.5)

err_base, err_hot = occupation_error(base), occupation_error(hot)
err_no_spont = occupation_error(no_spont)
assert err_base < 1e-6
assert occupation_error(coarse) < 1e-6
assert occupation_error(warm) < 1e-6
assert err_hot > 0.02
assert err_no_spont > 0.1

norm = np.sum(base['A'], axis=0) * base['step'] / (2 * np.pi)
assert np.max(abs(norm - 1)) < 0.01  # finite grid and finite energy window
occ = site_occupation(base)
grid_change = abs(site_occupation(coarse).sum() / occ.sum() - 1)
assert grid_change < 0.01

# strongest spectral point below the contact band: only phonons feed it
below = np.where(base['E'] < CONTACT_BOTTOM - base['step'] / 2)[0]
k = below[np.argmax(base['A'][below, MID])]
partner = k + base['shift']
assert base['contact'][k] == 0.0


def filling(run, row):
    return run['n'][row, MID] / run['A'][row, MID]


hot_odds = hot['n'][k, MID] / hot['p'][k, MID]
partner_odds = hot['n'][partner, MID] / hot['p'][partner, MID]
hot_prediction = np.exp(HW / (KB * T_HOT)) * partner_odds
assert abs(hot_odds / hot_prediction - 1) < 0.05  # sites differ slightly

emit, absorb = event_rates(base, T0)
emit_hot, absorb_hot = event_rates(hot, T_HOT)
assert abs(emit / absorb - 1) < 1e-6
assert absorb_hot > emit_hot * 1.01
heat_hot_nW = HW * Q * (absorb_hot - emit_hot) * 1e9

# ---------- rough sizes of effects left out of the channel model ----------
# Subband and valley energies assume hard walls and parabolic bands.
# The Coulomb value is for two electrons a full channel length apart;
# typical pairs are closer and interact more strongly.
# The deformation potential and static shift describe the model's local mode;
# silicon phonons near 60 meV scatter electrons between valleys instead.
WIDTH_NM, HEAVY_MASS, DENSITY, EPS_R = 3.0, 0.92, 2330.0, 11.7
ALPHA, CHANNELS = 0.5, 8  # nonparabolicity in 1/eV; 4 valleys x 2 spins
box = (const.hbar * np.pi / (WIDTH_NM * 1e-9))**2 / (2 * const.m_e) / Q
confinement = box * (1 / MASS + 1 / HEAVY_MASS)
subband_gap = 3 * box / HEAVY_MASS
valley_gap = box * (1 / MASS - 1 / HEAVY_MASS)
volume = SPACING * (WIDTH_NM * 1e-9)**2
deformation = np.sqrt((M * Q)**2 * 2 * DENSITY * HW * Q * volume
                      / (2.25 * const.hbar**2)) / Q / 100
static_shift = 2 * M**2 * CHANNELS * occ[MID] / HW
length = SITES * SPACING
coulomb = Q / (4 * np.pi * const.epsilon_0 * EPS_R * length)
electrons = CHANNELS * occ.sum()
warm_change = site_occupation(warm).sum() / occ.sum() - 1

print(f"Temperature: {T0:.0f} K; kT: {KB*T0*1e3:.2f} meV")
print(f"Phonon energy: {HW*1e3:.0f} meV; Bose number: {bose(T0):.4f}")
print(f"Finite model levels: {LEVEL_1*1e3:.0f}, {LEVEL_2*1e3:.0f} meV")
print(f"Finite model chemical potential: {MU_PAIR*1e3:.0f} meV")
print(f"Finite model hopping: {HOP*1e3:.0f} meV")
print(f"Finite model repulsion: {REPULSION*1e3:.0f} meV")
print(f"Finite model phonon coupling: {STRONG_M*1e3:.0f} meV")
print(f"Finite model phonon states kept: {NB}")
print(f"Finite model error, full thermal state: {err_exact:.1e}")
print(f"Finite model error, product state: {err_product:.4f}")
print(f"Pairing strength: {PAIRING*1e3:.0f} meV; error: {err_pairing:.4f}")
print(f"Site 1 occupation, exact trace: {occ_exact:.4f}")
print(f"Site 1 Fermi factor at bare level: {occ_bare:.4f}")
print(f"Detailed-balance error, random spectrum: {err_balance:.1e}")
print(f"Channel: {SITES} sites, spacing {SPACING_NM:.1f} nm")
print(f"Transport mass: {MASS:.2f} electron masses")
print(f"Channel hopping: {CHANNEL_HOP:.4f} eV")
print(f"Channel phonon coupling M: {M*1e3:.0f} meV")
print(f"Chemical potential from channel edge: {MU*1e3:.0f} meV")
print(f"Contact band bottom: {CONTACT_BOTTOM*1e3:.0f} meV")
print(f"Contact hopping: {CONTACT_HOP:.3f} eV")
print(f"Energy step: {base['step']*1e3:.1f} meV")
print(f"Starting occupation: 0.5; iterations: {base['iterations']}")
print(f"Largest |n/A - f|, equal temperatures: {err_base:.1e}")
print(f"Largest sum-rule error of A: {np.max(abs(norm-1)):.1e}")
print(f"Occupation change on 2 meV grid: {100*grid_change:.3f} %")
print(f"Phonon-fed energy: {base['E'][k]*1e3:.1f} meV")
print(f"Partner energy one phonon higher: {base['E'][partner]*1e3:.1f} meV")
print(f"Centre A at phonon-fed energy: {base['A'][k, MID]:.5f} 1/eV")
print(f"Centre A at partner energy: {base['A'][partner, MID]:.3f} 1/eV")
print(f"Phonon width at fed energy: {base['gamma'][k, MID]*1e3:.4f} meV")
print(f"Contact width at fed energy: {base['contact'][k]*1e3:.1f} meV")
print(f"n at phonon-fed energy: {base['n'][k, MID]:.5f} 1/eV")
print(f"n/A there: {filling(base, k):.6f}; Fermi: {base['f'][k]:.6f}")
print(f"n/A at partner energy: {filling(base, partner):.6f}")
print(f"n/A there, {T_HOT:.0f} K bath: {filling(hot, k):.4f}")
print(f"n/A at partner, {T_HOT:.0f} K bath: {filling(hot, partner):.4f}")
print(f"Hot-bath odds n/p: {hot_odds:.3f}; predicted: {hot_prediction:.3f}")
print(f"n/A there, no spontaneous emission: {filling(no_spont, k):.4f}")
print(f"Largest |n/A - f|, hot bath: {err_hot:.4f}")
print(f"Largest |n/A - f|, no spontaneous: {err_no_spont:.4f}")
print(f"Emission, absorption: {emit/1e12:.4f}, {absorb/1e12:.4f} 1/ps")
print(f"Hot bath: {emit_hot/1e12:.4f}, {absorb_hot/1e12:.4f} 1/ps")
print(f"Hot-bath heat per spin and valley: {heat_hot_nW:.3f} nW")
print(f"Electrons per spin and valley: {occ.sum():.4f}")
print(f"Electrons, 4 valleys and 2 spins: {electrons:.3f}")
print(f"Implied deformation potential: {deformation:.2e} eV/cm")
print(f"Wire width: {WIDTH_NM:.1f} nm; next subband: {subband_gap:.3f} eV")
print(f"Next-subband Boltzmann factor: {np.exp(-subband_gap/(KB*T0)):.1e}")
print(f"Other-valley offset: {valley_gap:.3f} eV")
print(f"Nonparabolic mass change, 2 alpha E: {2*ALPHA*confinement:.2f}")
print(f"Static phonon shift, centre: {static_shift*1e3:.2f} meV")
print(f"Coupling measure (M/phonon energy)^2: {(M/HW)**2:.4f}")
print(f"Coulomb energy of a pair at 9 nm: {coulomb*1e3:.1f} meV")
print(f"Lattice dispersion error at kT: {100*KB*T0/(12*CHANNEL_HOP):.2f} %")
print(f"Electron-number change at {T_USE:.0f} K: {100*warm_change:.1f} %")
print("checks complete")
```

Output:

```
Temperature: 300 K; kT: 25.85 meV
Phonon energy: 60 meV; Bose number: 0.1089
Finite model levels: 50, 10 meV
Finite model chemical potential: 20 meV
Finite model hopping: 30 meV
Finite model repulsion: 50 meV
Finite model phonon coupling: 60 meV
Finite model phonon states kept: 10
Finite model error, full thermal state: 4.6e-16
Finite model error, product state: 0.1032
Pairing strength: 40 meV; error: 0.0292
Site 1 occupation, exact trace: 0.5993
Site 1 Fermi factor at bare level: 0.2386
Detailed-balance error, random spectrum: 8.9e-16
Channel: 9 sites, spacing 1.0 nm
Transport mass: 0.19 electron masses
Channel hopping: 0.2005 eV
Channel phonon coupling M: 15 meV
Chemical potential from channel edge: 0 meV
Contact band bottom: -30 meV
Contact hopping: 0.300 eV
Energy step: 1.0 meV
Starting occupation: 0.5; iterations: 13
Largest |n/A - f|, equal temperatures: 1.1e-13
Largest sum-rule error of A: 2.2e-05
Occupation change on 2 meV grid: 0.020 %
Phonon-fed energy: -48.0 meV
Partner energy one phonon higher: 12.0 meV
Centre A at phonon-fed energy: 0.36879 1/eV
Centre A at partner energy: 66.378 1/eV
Phonon width at fed energy: 7.3909 meV
Contact width at fed energy: -0.0 meV
n at phonon-fed energy: 0.31897 1/eV
n/A there: 0.864915; Fermi: 0.864915
n/A at partner energy: 0.385995
n/A there, 400 K bath: 0.7776
n/A at partner, 400 K bath: 0.3801
Hot-bath odds n/p: 3.496; predicted: 3.496
n/A there, no spontaneous emission: 0.3781
Largest |n/A - f|, hot bath: 0.1228
Largest |n/A - f|, no spontaneous: 0.7337
Emission, absorption: 0.1705, 0.1705 1/ps
Hot bath: 0.2033, 0.3290 1/ps
Hot-bath heat per spin and valley: 1.208 nW
Electrons per spin and valley: 0.5136
Electrons, 4 valleys and 2 spins: 4.109
Implied deformation potential: 6.02e+08 eV/cm
Wire width: 3.0 nm; next subband: 0.136 eV
Next-subband Boltzmann factor: 5.1e-03
Other-valley offset: 0.174 eV
Nonparabolic mass change, 2 alpha E: 0.27
Static phonon shift, centre: 3.85 meV
Coupling measure (M/phonon energy)^2: 0.0625
Coulomb energy of a pair at 9 nm: 13.7 meV
Lattice dispersion error at kT: 1.07 %
Electron-number change at 375 K: 14.0 %
checks complete
```
